# Scale Length of a Tri-Gate Fin Compared with a Double Gate: a program that tests the result

```python
# Result under test: a fin gated on both sides and top, with zero normal field
# at its base, has 1/lambda^2 = (pi/W)^2 + (pi/(2H))^2. For H=W this gives
# lambda = 2W/(pi sqrt(5)); a double gate of equal width has lambda = W/pi.
# W: width, H: height, L: gate length, lambda: decay length from the drain.
# Lengths are in nm. Drain response is potential change per drain voltage.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags, eye, kron
from scipy.sparse.linalg import eigsh, spsolve

W = 200.0
H = W
L = 500.0
half_pitch = 200.0
insulator = 10.0
eps_fin, eps_ins, eps_box = 10.0, 8.0, 3.9  # rough relative permittivities
temperature = 300.0
doping_cm3 = 1e17
drain_gate_voltage = 3.0
breakdown_MV_cm = 8.0                    # rough value for Ga2O3
axial_ratio = 1.2                        # rough size of anisotropy


def scale_length(width, height=None):
    ky = 0.0 if height is None else np.pi / (2 * height)
    return 1 / np.hypot(np.pi / width, ky)


def cross_section(h, t_ins=0.0, t_box=0.0, top_gate=True,
                  height=H, base_gate=False):
    """Finite-volume operator on half of the symmetric cross-section."""
    x_end = half_pitch if t_box > 0 else W / 2 + t_ins
    y_end = height + (t_ins if top_gate else 0.0)
    nx = int(round(x_end / h))
    ny = int(round((y_end + t_box) / h))
    x = (np.arange(nx) + 0.5) * h
    y = -t_box + (np.arange(ny) + 0.5) * h
    X, Y = np.meshgrid(x, y, indexing="ij")
    fin = (X < W / 2) & (Y > 0) & (Y < height)
    eps = np.where(Y < 0, eps_box,
                   np.where(fin, eps_fin,
                            np.where(X < W / 2 + t_ins, eps_ins, 0.0)))
    # Ghost value 0 is a conductor; -1 is a zero-flux boundary.
    padded = np.full((nx + 2, ny + 2), -1.0)
    padded[1:-1, 1:-1] = eps
    padded[-1, 1:-1] = np.where(y > 0, 0.0, -1.0)
    padded[1:-1, -1] = 0.0 if top_gate else -1.0
    padded[1:-1, 0] = 0.0 if (t_box > 0 or base_gate) else -1.0
    active = eps > 0
    index = np.full((nx + 2, ny + 2), -1, dtype=int)
    index[1:-1, 1:-1][active] = np.arange(active.sum())
    rows, cols, values = [], [], []
    for i, j in np.argwhere(index >= 0):
        row, e = index[i, j], padded[i, j]
        diagonal = 0.0
        for a, b in ((i-1, j), (i+1, j), (i, j-1), (i, j+1)):
            neighbour = padded[a, b]
            if neighbour < 0:
                continue
            if neighbour == 0:
                diagonal += 2 * e
            else:
                g = 2 * e * neighbour / (e + neighbour)
                diagonal += g
                rows.append(row)
                cols.append(index[a, b])
                values.append(-g)
        rows.append(row)
        cols.append(row)
        values.append(diagonal)
    size = int(active.sum())
    K = coo_matrix((values, (rows, cols)), shape=(size, size)).tocsc()
    return K, eps[active], X[active], Y[active], fin[active]


def modes(h, count=4, **geometry):
    K, eps, x, y, fin = cross_section(h, **geometry)
    mass = eps * h**2
    root = diags(1 / np.sqrt(mass))
    matrix = (root @ K @ root).tocsc()
    start = np.random.default_rng(4).normal(size=len(mass))
    values, vectors = eigsh(matrix, k=count, sigma=0.0, v0=start)
    order = np.argsort(values)
    return (1 / np.sqrt(values[order]), vectors[:, order],
            mass, x, y, fin)


def stack_response(h, t_ins, t_box):
    """Mid-channel response at the fin's base centre, by modal expansion."""
    lengths, vectors, mass, x, y, fin = modes(
        h, count=40, t_ins=t_ins, t_box=t_box)
    face = np.where(fin, 1.0, 0.5)
    if t_box > 0:
        face = np.where(y < 0, 1 + y / t_box, face)
    point = np.argmin((x - h/2)**2 + (y - h/2)**2)
    coefficients = vectors.T @ (np.sqrt(mass) * face)
    shapes = vectors[point] / np.sqrt(mass[point])
    value = np.sum(shapes * coefficients / (2*np.cosh(L/(2*lengths))))
    return value, lengths[0]


def series_response(top_gate, x=0.0, y=0.0):
    total = 0.0
    for m in range(8):
        kx = (2*m + 1) * np.pi / W
        ax = 4 * (-1)**m / ((2*m + 1)*np.pi) * np.cos(kx*x)
        for n in range(8 if top_gate else 1):
            ky = (2*n + 1)*np.pi/(2*H) if top_gate else 0.0
            ay = (4*(-1)**n/((2*n + 1)*np.pi)*np.cos(ky*y)
                  if top_gate else 1.0)
            total += ax * ay / (2*np.cosh(np.hypot(kx, ky)*L/2))
    return total


def line_operator(n, h, left_fixed, right_fixed):
    main = np.full(n, 2.0)
    main[0] = 3.0 if left_fixed else 1.0
    main[-1] = 3.0 if right_fixed else 1.0
    return diags([-np.ones(n-1), main, -np.ones(n-1)], [-1, 0, 1]) / h**2


def direct_3d(top_gate, screening=0.0, axial=1.0):
    """Solve the full field problem, with no assumed transverse mode."""
    h = 10.0
    nx, ny, nz = int(W/(2*h)), int(H/h), int(L/h)
    dx = line_operator(nx, h, False, True)
    dy = line_operator(ny, h, False, top_gate)
    dz = line_operator(nz, h, True, True)
    ix, iy, iz = eye(nx), eye(ny), eye(nz)
    A = (kron(kron(dx, iy), iz) + kron(kron(ix, dy), iz)
         + axial*kron(kron(ix, iy), dz) + screening*eye(nx*ny*nz))
    source = np.zeros((nx, ny, nz))
    source[:, :, 0] = 2 * axial / h**2
    u = spsolve(A.tocsc(), source.ravel()).reshape(nx, ny, nz)[0, 0]
    middle = np.sqrt(u[nz//2 - 1] * u[nz//2])
    ratio = (u[34] + u[44]) / (2*u[39])
    return 5*h / np.arccosh(ratio), middle


lam_tri = scale_length(W, H)
lam_double = scale_length(W)
assert np.isclose(lam_tri, 2*W/(np.pi*np.sqrt(5)), rtol=1e-12)

# Cross-section eigenvalues; tolerances cover second-order grid error.
num_tri = modes(5.0)[0]
num_double = modes(5.0, top_gate=False)[0][0]
num_tall = modes(5.0, height=2*W)[0][0]
num_surrounded = modes(5.0, height=2*H, base_gate=True)[0][0]
lam_second = 1 / np.hypot(np.pi/W, 3*np.pi/(2*H))
assert abs(num_tri[0]/lam_tri - 1) < 0.002
assert abs(num_tri[1]/lam_second - 1) < 0.003
assert abs(num_double/lam_double - 1) < 0.002
assert abs(num_tall/scale_length(W, 2*W) - 1) < 0.002
assert abs(num_surrounded/lam_tri - 1) < 0.002

# Direct field solutions; residual higher modes and the grid set tolerances.
direct_tri, direct_mid_tri = direct_3d(True)
direct_double, direct_mid_double = direct_3d(False)
assert abs(direct_tri/lam_tri - 1) < 0.015
assert abs(direct_double/lam_double - 1) < 0.015
assert abs(direct_mid_tri/series_response(True, 5, 5) - 1) < 0.03
assert abs(direct_mid_double/series_response(False, 5, 5) - 1) < 0.03
mid_tri, mid_double = series_response(True), series_response(False)
lead_tri = (4/np.pi)**2 / (2*np.cosh(L/(2*lam_tri)))
lead_double = (4/np.pi) / (2*np.cosh(L/(2*lam_double)))
assert abs(lead_tri/mid_tri - 1) < 0.04
assert abs(lead_double/mid_double - 1) < 0.01

# Axial permittivity and weak linear screening.
lam_axial = lam_tri * np.sqrt(axial_ratio)
assert abs(direct_3d(True, axial=axial_ratio)[0]/lam_axial - 1) < 0.015
test_screening = 0.5 / lam_tri**2
lam_screened = 1 / np.sqrt(1/lam_tri**2 + test_screening)
assert abs(direct_3d(True, screening=test_screening)[0]
           / lam_screened - 1) < 0.015
inverse_debye2 = (1/0.99**2 - 1) / (lam_tri*1e-9)**2
mobile_cm3 = (inverse_debye2 * eps_fin*const.epsilon_0*const.k
              * temperature / const.e**2) * 1e-6

# Finite gate insulator, checked against interface matching.
ins_tri = modes(2.5, t_ins=insulator)[0][0]
ins_double = modes(2.5, t_ins=insulator, top_gate=False)[0][0]
matched_k = brentq(
    lambda k: eps_fin*np.tan(k*W/2)*np.tan(k*insulator) - eps_ins,
    1e-8, np.pi/W*(1 - 1e-9))
assert abs(ins_double*matched_k - 1) < 0.002

# Modal response is checked on the ideal fin before it sizes real layers.
modal_ideal, _ = stack_response(2.5, 0.0, 0.0)
assert abs(modal_ideal/mid_tri - 1) < 0.02
ins_response, _ = stack_response(2.5, insulator, 0.0)
box_results = []
for thickness in (100.0, 300.0):
    coarse, _ = stack_response(5.0, insulator, thickness)
    fine, slowest = stack_response(2.5, insulator, thickness)
    assert abs(coarse/fine - 1) < 0.08
    box_results.append((thickness, coarse, fine, slowest))

# Potential across fully depleted fins.
charge = const.e*doping_cm3*1e6/const.epsilon_0
depletion = []
for has_top in (True, False):
    K, eps, x, y, fin = cross_section(5.0, top_gate=has_top)
    potential = spsolve(K, np.full(len(eps), charge*(5e-9)**2))
    depletion.append(potential.max())
analytic_depletion = charge*(W*1e-9)**2/(8*eps_fin)
assert abs(depletion[1]/analytic_depletion - 1) < 0.005
edge_field = (drain_gate_voltage/(insulator*1e-7)
              * eps_ins/eps_fin / 1e6)

print(f"Fin width and height: {W:.0f} nm")
print(f"Gate length: {L:.0f} nm")
print(f"Tri-gate lambda/W: {lam_tri/W:.4f}")
print(f"Double-gate lambda/W: {lam_double/W:.4f}")
print(f"Tri-gate scale length: {lam_tri:.2f} nm")
print(f"Double-gate scale length: {lam_double:.2f} nm")
print(f"Scale-length ratio tri/double: {lam_tri/lam_double:.4f}")
print(f"Scale-length reduction: {100*(1-lam_tri/lam_double):.2f} %")
print(f"Tri-gate, eigenvalue solution: {num_tri[0]:.2f} nm")
print(f"Double gate, eigenvalue solution: {num_double:.2f} nm")
print(f"Tri-gate, 3D field solution: {direct_tri:.2f} nm")
print(f"Double gate, 3D field solution: {direct_double:.2f} nm")
print(f"Second tri-gate mode: {lam_second:.2f} nm")
print(f"Tri-gate length if H=2W: {scale_length(W, 2*W):.2f} nm")
print(f"Surrounded fin W by 2H, numeric: {num_surrounded:.2f} nm")
print(f"Attenuation exponent L/(2 lambda), tri: {L/(2*lam_tri):.3f}")
print(f"Attenuation exponent, double: {L/(2*lam_double):.3f}")
print(f"Exponential factor, tri: {np.exp(-L/(2*lam_tri)):.5f}")
print(f"Exponential factor, double: {np.exp(-L/(2*lam_double)):.5f}")
print(f"Exponential-factor ratio tri/double: "
      f"{np.exp(-L/2*(1/lam_tri-1/lam_double)):.3f}")
print(f"Tri gate length matching double: {L*lam_tri/lam_double:.1f} nm")
print(f"Leading face amplitude, tri: {(4/np.pi)**2:.3f}")
print(f"Leading face amplitude, double: {4/np.pi:.3f}")
print(f"Leading-mode response, tri: {1000*lead_tri:.2f} mV/V")
print(f"Leading-mode response, double: {1000*lead_double:.2f} mV/V")
print(f"Full response, tri: {1000*mid_tri:.2f} mV/V")
print(f"Full response, double: {1000*mid_double:.2f} mV/V")
print(f"Full-response ratio tri/double: {mid_tri/mid_double:.3f}")
print(f"Rough permittivities fin, insulator, buried oxide: "
      f"{eps_fin:.1f}, {eps_ins:.1f}, {eps_box:.1f}")
print(f"Gate insulator thickness: {insulator:.0f} nm")
print(f"Tri-gate length with insulator: {ins_tri:.2f} nm")
print(f"Double-gate length with insulator: {ins_double:.2f} nm")
print(f"Ratio with insulator: {ins_tri/ins_double:.4f}")
print(f"Tri response with insulator: {1000*ins_response:.1f} mV/V")
print(f"Fin pitch: {2*half_pitch:.0f} nm")
for thickness, coarse, fine, slowest in box_results:
    print(f"Buried oxide {thickness:.0f} nm, slowest mode: {slowest:.1f} nm")
    print(f"  response, 5 nm grid: {1000*coarse:.1f} mV/V")
    print(f"  response, 2.5 nm grid: {1000*fine:.1f} mV/V")
print(f"Axial/transverse permittivity: {axial_ratio:.2f}")
print(f"Tri length with this anisotropy: {lam_axial:.2f} nm")
print(f"Temperature: {temperature:.0f} K")
print(f"Mobile density for 1% shorter length: {mobile_cm3:.2e} cm^-3")
print(f"Fin doping: {doping_cm3:.1e} cm^-3")
print(f"Depletion potential, tri: {depletion[0]:.3f} V")
print(f"Depletion potential, double: {depletion[1]:.3f} V")
print(f"Drain-to-gate voltage: {drain_gate_voltage:.1f} V")
print(f"Estimated fin field at drain edge: {edge_field:.2f} MV/cm")
print(f"Rough Ga2O3 breakdown field: {breakdown_MV_cm:.0f} MV/cm")
print("success")
```

Printed output:

```
Fin width and height: 200 nm
Gate length: 500 nm
Tri-gate lambda/W: 0.2847
Double-gate lambda/W: 0.3183
Tri-gate scale length: 56.94 nm
Double-gate scale length: 63.66 nm
Scale-length ratio tri/double: 0.8944
Scale-length reduction: 10.56 %
Tri-gate, eigenvalue solution: 56.95 nm
Double gate, eigenvalue solution: 63.68 nm
Tri-gate, 3D field solution: 57.32 nm
Double gate, 3D field solution: 63.79 nm
Second tri-gate mode: 35.31 nm
Tri-gate length if H=2W: 61.76 nm
Surrounded fin W by 2H, numeric: 56.95 nm
Attenuation exponent L/(2 lambda), tri: 4.391
Attenuation exponent, double: 3.927
Exponential factor, tri: 0.01239
Exponential factor, double: 0.01970
Exponential-factor ratio tri/double: 0.629
Tri gate length matching double: 447.2 nm
Leading face amplitude, tri: 1.621
Leading face amplitude, double: 1.273
Leading-mode response, tri: 20.09 mV/V
Leading-mode response, double: 25.08 mV/V
Full response, tri: 19.64 mV/V
Full response, double: 25.07 mV/V
Full-response ratio tri/double: 0.783
Rough permittivities fin, insulator, buried oxide: 10.0, 8.0, 3.9
Gate insulator thickness: 10 nm
Tri-gate length with insulator: 63.28 nm
Double-gate length with insulator: 71.59 nm
Ratio with insulator: 0.8838
Tri response with insulator: 30.1 mV/V
Fin pitch: 400 nm
Buried oxide 100 nm, slowest mode: 61.0 nm
  response, 5 nm grid: 23.4 mV/V
  response, 2.5 nm grid: 23.3 mV/V
Buried oxide 300 nm, slowest mode: 100.0 nm
  response, 5 nm grid: 43.2 mV/V
  response, 2.5 nm grid: 43.3 mV/V
Axial/transverse permittivity: 1.20
Tri length with this anisotropy: 62.38 nm
Temperature: 300 K
Mobile density for 1% shorter length: 8.95e+13 cm^-3
Fin doping: 1.0e+17 cm^-3
Depletion potential, tri: 0.824 V
Depletion potential, double: 0.905 V
Drain-to-gate voltage: 3.0 V
Estimated fin field at drain edge: 2.40 MV/cm
Rough Ga2O3 breakdown field: 8 MV/cm
success
```
